# Rode's Iteration for GaN Mobility and Its First-Iterate Error

For a model of n-type GaN at 300 K with $10^{17}$ electrons per cm³, the first three passes of Rode's iteration give mobilities of 1313, 1398 and 1536 cm²/Vs. The converged value is 1568 cm²/Vs. The first pass, which keeps scattering out of each state and drops polar scattering into it, is 16.3% low. The second pass recovers 85 cm²/Vs and the third recovers 138, so the larger correction comes later. The fourth then adds 9 and the fifth 19. Both the deficit and this uneven staircase follow from the structure of the collision operator.

## The linear equation

Electrons occupy one isotropic parabolic valley of mass $m$, phonons stay in equilibrium, and a weak uniform field $\mathbf F$ exerts the force $-e\mathbf F$. Let $p=f_0(E)$ be the Fermi function at $\mathbf k$, let $p'$ be its value at $\mathbf k'$, and let $x$ be the cosine between $\mathbf k$ and $\mathbf F$. Since $\partial p/\partial E=-p(1-p)/kT$ (in $kT$, $k$ is Boltzmann's constant; elsewhere it is the wavenumber), write

$$f=p+h,\qquad h=x\,eFv\frac{\partial p}{\partial E}\varphi=-\frac{eF}{kT}\,p(1-p)\,x v\varphi(E).$$

The unknown $\varphi$ is a time. To first order in $F$, the steady Boltzmann equation is $-eFvx\,\partial p/\partial E=C[f]$, with

$$C[f]=\sum_{\mathbf k'}\left[S(\mathbf k',\mathbf k)f'(1-f)-S(\mathbf k,\mathbf k')f(1-f')\right].$$

The part of $C$ linear in $h$ is

$$\sum_{\mathbf k'}\Big\{h'[S(\mathbf k',\mathbf k)(1-p)+S(\mathbf k,\mathbf k')p]-h[S(\mathbf k',\mathbf k)p'+S(\mathbf k,\mathbf k')(1-p')]\Big\}.$$

Detailed balance, $S(\mathbf k',\mathbf k)p'(1-p)=S(\mathbf k,\mathbf k')p(1-p')$, removes the reverse rate. With $S=S(\mathbf k,\mathbf k')$, the coefficient of $h$ becomes

$$S(1-p')\left[\frac{p}{1-p}+1\right]=\frac{S(1-p')}{1-p}\equiv W.$$

The coefficient of $h'$ becomes $Sp[(1-p')/p'+1]=Sp/p'$. Multiplied by the factor $p'(1-p')$ in $h'$, it gives $Sp(1-p')=p(1-p)W$. The common factor $eFp(1-p)/kT$ cancels against the field term, leaving

$$vx=\sum_{\mathbf k'}W\,(xv\varphi-x'v'\varphi').$$

Averaging over azimuth about $\mathbf k$ replaces $x'$ by $x\cos\alpha$, where $\alpha$ is the scattering angle. Division by $vx$ gives

$$\nu\varphi-K\varphi=1,\qquad K\varphi=\sum_{\mathbf k'}W\cos\alpha\,\frac{v'}{v}\varphi'. $$

The polar part of $\nu$ is $\sum_{\mathbf k'}W$, and $K$ contains polar scattering alone. For elastic ion scattering $v'=v$ and $\varphi'=\varphi$, so its in-term merges with its out-term into the rate $\sum S(1-\cos\alpha)$. This is included in $\nu$ from the start.

## The two scattering rates

For unscreened polar coupling, with absolute permittivities $\epsilon_s$ (static) and $\epsilon_\infty$ (high frequency) and crystal volume $V$,

$$|M|^2=\frac{e^2\hbar\omega}{2Vq^2}\left(\frac1{\epsilon_\infty}-\frac1{\epsilon_s}\right).$$

The golden rule multiplies $2\pi|M|^2/\hbar$ by $N$ for absorption or $N+1$ for emission, where $N$ is the phonon number. The energy delta function turns the state sum into $Vmk'/(4\pi^2\hbar^2)\int_{-1}^{1}d\mu$, with $\mu=\cos\alpha$ in these angular integrals. The combined prefactor is $Ak'$, where $A=e^2\omega m(1/\epsilon_\infty-1/\epsilon_s)/(4\pi\hbar^2)$.

Write $q^2=2kk'(a-\mu)$, with $a=(k^2+k'^2)/(2kk')$, and set $L=\ln[(k+k')/|k-k'|]$. Because $(a+1)/(a-1)=[(k+k')/(k-k')]^2$,

$$\int_{-1}^1\frac{d\mu}{q^2}=\frac{L}{kk'},\qquad \int_{-1}^1\frac{\mu\,d\mu}{q^2}=\frac{-2+2aL}{2kk'}=\frac{aL-1}{kk'}.$$

An absorption event therefore contributes $(A/k)NL$ to $\nu$ and $(A/k)N(aL-1)k'/k$ to $K$, each times $(1-p')/(1-p)$. Emission has $N+1$ instead of $N$. Since $L=\operatorname{artanh}(1/a)>1/a$, every coefficient in $K$ is positive: polar scattering favours forward angles and returns momentum of the same sign.

For $N_I$ singly charged ions per volume, the squared matrix element summed over ions is $N_Ie^4/[V\epsilon_s^2(q^2+\beta^2)^2]$. With $u=1-\mu$ and $q^2=2k^2u$, the needed integral is

$$\int_0^2\frac{u\,du}{(2k^2u+\beta^2)^2}=\frac1{4k^4}\left[\ln(1+b)-\frac b{1+b}\right],\quad b=\frac{4k^2}{\beta^2}.$$

Multiplying by $(2\pi/\hbar)(N_Ie^4/\epsilon_s^2)\,mk/(4\pi^2\hbar^2)$ gives the Brooks–Herring rate

$$\nu_I=\frac{N_Ie^4m}{8\pi\hbar^3\epsilon_s^2k^3}\left[\ln(1+b)-\frac b{1+b}\right].$$

The screening constant is $\beta^2=(e^2/\epsilon_s)\,\partial n/\partial E_F$, with $n$ the electron density and $E_F$ the Fermi level.

## The algorithm

A phonon changes the energy by $\pm\hbar\omega$, so each energy belongs to a separate ladder. Put $E_r=\hbar\omega(t^2+r)$ with $0<t<1$ and rung $r=0,1,2,\ldots$ The equation is tridiagonal at each $t$:

$$\nu_r\varphi_r-K_{r,r+1}\varphi_{r+1}-K_{r,r-1}\varphi_{r-1}=1.$$

No interpolation is needed. The emission threshold varies as $\sqrt{E-\hbar\omega}$, which is linear in $t$, so Gauss quadrature in $t$ meets a smooth function. The example uses 60 nodes and 12 rungs. Absorption out of the top rung stays in $\nu$, with no return.

1. Find $E_F$ from $n$, then compute $\beta$, $\nu$ and $K$.
2. Start from $\varphi^{(0)}=0$.
3. Apply $\varphi^{(j+1)}=(1+K\varphi^{(j)})/\nu$. The first result is $1/\nu$.
4. Compute the mobility $\mu_j$. At even $j$, apply the stopping estimate derived below, which also needs $\mu_{j+1}$; it does not hold at odd $j$.

The current along $\mathbf F$ is $-e(2/V)\sum vxh$. Using $\langle x^2\rangle=1/3$ and dividing by $neF$,

$$\mu=\frac{e}{3nkT}\int D(E)v^2p(1-p)\varphi\,dE,$$

where $D$ is the density of states including spin. For constant $\varphi$, use $v^2=2E/m$ and integrate by parts. Since $DE\propto E^{3/2}$, the integral of $Dv^2p(1-p)/kT$ is $(2/m)(3/2)n=3n/m$, and $\mu=e\varphi/m$, as it should be.

## Convergence and a stopping bound

Let $w=eDv^2p(1-p)/(3nkT)$ and $\langle g,h\rangle=\int w\,gh\,dE$, so that $\mu=\langle1,\varphi\rangle$. Detailed balance makes $p(1-p)W=Sp(1-p')$ symmetric between $\mathbf k$ and $\mathbf k'$, hence $K$ is symmetric in this product. Up to a positive constant, the polar part of $\langle\varphi,(\nu\mp K)\varphi\rangle$ is

$$\frac12\sum_{\mathbf k,\mathbf k'}p(1-p)W\,|v\varphi\hat{\mathbf k}\mp v'\varphi'\hat{\mathbf k}'|^2.$$

Expanding the square gives two equal out-terms and a cross term containing $\hat{\mathbf k}\cdot\hat{\mathbf k}'=\cos\alpha$. Ion scattering and loss over the top add positive terms. Both forms are positive for nonzero $\varphi$, because polar scattering covers a range of angles and the vectors cannot cancel at all of them. The eigenvalues of $B=\nu^{-1}K$ therefore lie strictly between $-1$ and $1$ on the finite ladder, and the iteration converges.

Let $d=1/\nu$. Repeated substitution gives $\varphi^{(j)}=\sum_{i<j}B^id$, so the mobility is a sum of increments

$$\mu_j=\sum_{i=0}^{j-1}M_i,\qquad M_i=\langle1,B^id\rangle=(d,B^id),$$

with $(g,h)=\langle g,\nu h\rangle$, a product in which $B$ is symmetric. All $M_i$ are positive because $K$ and $d$ are, so the first iterate lies below the limit.

Let $\rho$ be the largest eigenvalue magnitude of $B$. For even $i$, the vector $g=B^{i/2}d$ gives $M_i=(g,g)$, $M_{i+1}=(g,Bg)\le\rho M_i$ and $M_{i+2}=(Bg,Bg)\le\rho^2M_i$. Summing the remainder from an even $j$,

$$\mu-\mu_j\le M_j(1+\rho)(1+\rho^2+\rho^4+\cdots)=\frac{\mu_{j+1}-\mu_j}{1-\rho}.$$

In the example $\rho=0.438$. At $j=4$ the next increment is 18.6 cm²/Vs, so the bound is $18.6/0.562=33$, against a true remainder of 23. The last increment alone misleads at this point: the fourth pass changed the mobility by 9.4 cm²/Vs, or 0.6%, while the error was still 1.5%. Errors below 1%, 0.1% and $10^{-6}$ are first reached at passes 5, 7 and 15.

Raising the cutoff from 12 to 40 rungs leaves $\rho$ at 0.438 to the printed digits. High rungs are not the slow part. There, $L$ changes slowly between rungs, $(aL-1)/L$ tends to 1 and ion scattering is negligible. The symmetrized coupling between neighbours, $[K_{r,r+1}K_{r+1,r}/(\nu_r\nu_{r+1})]^{1/2}$, tends to $\sqrt{N(N+1)}/(2N+1)$. The approach is from below and only logarithmic: the coupling is 0.132 at rung 38 against the limit 0.164. Two neighbours together give at most $2\sqrt{N(N+1)}/(2N+1)=0.33$ for $N=0.0293$, which is below 0.438. The slowest ladder is the one with a rung at the emission threshold $E=\hbar\omega$, whose coupling to the rung above is 0.42.

## One ladder by hand

The example has $m=0.20\,m_e$, relative permittivities 8.9 and 5.35, $\hbar\omega=92$ meV, $kT=25.85$ meV and $N_I=n=10^{17}$ cm⁻³. The screening length is 11.4 nm.

Take the rungs at 40.75 and 132.75 meV. Their wavenumber ratio is $\sqrt{132.75/40.75}=1.805$, so $a=1.179$ and $L=1.248$. The mean scattering cosine is $a-1/L=0.378$. On the lower rung the polar rate is 3.144 ps⁻¹, all of it absorption, so $K_{01}=3.144\times0.3785\times1.805=2.148$ ps⁻¹. The reverse coefficient is $K_{10}=12.60$ ps⁻¹. Adding ion scattering, $\nu_0=3.144+2.468=5.612$ and $\nu_1=62.896+0.551=63.447$ ps⁻¹.

The first iterate is 178.2 fs on the lower rung and 15.8 fs on the upper. If higher rungs are ignored, the converged equations are

$$\varphi_0=178.2+0.3827\,\varphi_1,\qquad \varphi_1=15.76+0.1986\,\varphi_0$$

in fs. Substitution gives $\varphi_1=(15.76+35.39)/(1-0.0760)=55.4$ fs and $\varphi_0=199.4$ fs. The full ladder gives 56.6 and 199.8 fs, so two rungs carry nearly the whole correction here.

After absorbing a phonon, an electron stays on the upper rung for about 16 fs on average. It then usually emits a phonon, and on average part of its forward momentum survives the round trip. The first iterate treats the absorption as a complete loss. It also gives the upper rung 28% of its converged response, because that rung is fed mainly from below.

The staircase follows from the same pair. Symmetry gives $w_0K_{01}=w_1K_{10}$, where $w_r$ is the weight on a rung. One transfer contributes equally in both directions:

$$M_1=\frac{w_0K_{01}}{\nu_0\nu_1}+\frac{w_1K_{10}}{\nu_1\nu_0}=\frac{2w_0K_{01}}{\nu_0\nu_1}.$$

Two transfers return to the starting rung:

$$M_2=\frac{K_{01}K_{10}}{\nu_0\nu_1}\left(\frac{w_0}{\nu_0}+\frac{w_1}{\nu_1}\right).$$

Dividing, and using $w_1/w_0=K_{01}/K_{10}$,

$$\frac{M_2}{M_1}=\frac12\left(\frac{K_{10}}{\nu_0}+\frac{K_{01}}{\nu_1}\right)=\frac12(2.245+0.034)=1.14.$$

The round trip outweighs the single transfer because $K_{10}$ exceeds $2\nu_0$. Each further pair of passes multiplies both increments by $K_{01}K_{10}/(\nu_0\nu_1)=0.076$. The order depends on the ladder: with two rungs it reverses wherever $K_{10}/\nu_0+K_{01}/\nu_1$ is below 2. Integrated over all ladders, the ratio $M_2/M_1$ is $138/85=1.6$, so the round trips win in the total.

## Independent checks

The converged distribution was inserted into the nonlinear collision integral, built from the golden-rule rates and integrated numerically over angle. The field was 0.1 kV/cm, for which $eFv\varphi/kT$ is about 0.02 at 40.75 meV. Half the difference between results for $F$ and $-F$ isolates the linear response, since the integral is quadratic in $f$. On three rungs of the ladder above, at $x=0.3$ and 0.9, it balanced the field term to a relative error of $3\times10^{-13}$ or better.

A second test follows 200,000 random walkers through 80 scattering events each, with sampled angles and without solving for $\varphi$. It gives $1566\pm9$ cm²/Vs (one standard error). This agrees with 1568 and excludes the first iterate's 1313.

## When the first iterate is better or worse

The round-trip factor $R=K_{01}K_{10}/(\nu_0\nu_1)$ shows what ions do. Removing them at the same electron density changes $R$ on the ladder above from 0.076 to $27.06/(3.144\times62.896)=0.137$. The momentum returned then meets less competing relaxation. Correspondingly, the first-iterate mobility error, relative to the converged value, grows from −16.3% to −21.0%.

With $N_I=n$ and 300 K held fixed, the error is −20.7%, −19.8%, −16.3% and −11.3% for $n=10^{15}$, $10^{16}$, $10^{17}$ and $10^{18}$ cm⁻³. With $n=N_I=10^{17}$ cm⁻³ held fixed, it is −5.1% at 200 K and −31.5% at 500 K. At 500 K the first pass gives 323 instead of 472 cm²/Vs, so a calculation for a hot device needs the iteration more than one at room temperature.

The low-temperature limit without ions can be found analytically for a nondegenerate gas. Let $y=k/k'=\sqrt{E/(E+\hbar\omega)}\ll1$ on the lowest rung. Then $L\simeq2y$ and $aL-1\simeq4y^2/3$. The two transfer ratios are

$$\frac{K_{01}}{\nu_0}\simeq\frac{4y^2/3}{2y}\frac1y=\frac23,\qquad \frac{K_{10}}{\nu_1}\simeq\frac{4y^2/3}{2y}\,y=\frac{2y^2}3.$$

The direct term $1/\nu_1$ is about $N/y$ times $1/\nu_0$, and this ratio becomes exponentially small on cooling. Hence $\varphi_0\simeq(1+4y^2/9)/\nu_0$, with $y^2\simeq E/\hbar\omega$. To leading order $\nu_0$ is independent of energy, and the mobility weight $E^{3/2}e^{-E/kT}$ has mean energy $5kT/2$. Therefore

$$\frac{\mu_1-\mu}{\mu}\simeq-\frac{10}{9}\frac{kT}{\hbar\omega}.$$

Even with phonons alone, the first iterate becomes accurate on cooling, because an electron emitting down to low energy keeps little momentum. At 300 K the formula gives −31% against the computed −21%; $kT/\hbar\omega=0.28$ is too large for the leading term.

## The model beside real GaN

The parameters are rough typical values for GaN, and 1568 cm²/Vs is high for material at this doping, where room-temperature mobilities are roughly 1000 cm²/Vs or less. Omitted lattice scattering could account for much of such a gap: acoustic and unscreened piezoelectric scattering, with rough coupling constants, lower the model value by 30%, to about 1100 cm²/Vs. The first-iterate error is then −12.9%. These figures use a deformation potential of 8.3 eV, a stiffness of 300 GPa and a piezoelectric coupling $K^2=0.02$; with screening, $K^2$ from 0.011 to 0.039 gives about 1220 to 950 cm²/Vs. The mass matters too: $0.22\,m_e$ lowers the original result to about 1400 cm²/Vs, while its first-iterate error changes only to −16.5%. Real layers are also compensated, and raising $N_I$ to $1.5n$ lowers the original result by 17%. Dislocations, mass anisotropy and scattering by several ions at once are not included.

Other omissions were sized separately, and their changes should not be added:

- **Nonparabolicity.** Raising the mass to $0.2045\,m_e$, its estimated value at the current-weighted energy of 60 meV, changes the mobility by −2.6%. This is a crude stand-in for a nonparabolic band: a Kane band with $\alpha=0.188$ eV⁻¹ gives −4.8% from the dispersion alone and −2.4% once the Bloch overlap factors are included.
- **Polar screening.** Static screening would add 1.5% with the screening constant built on $\epsilon_s$, or 2.5% with $\epsilon_\infty$, the background seen at the phonon frequency. The plasmon (8.8 meV with $\epsilon_s$, 11.4 meV with $\epsilon_\infty$) is slow beside a 92 meV phonon, however, so the electrons cannot screen it statically. Dividing $|M|^2$ by the squared modulus of the random-phase dielectric function at the phonon frequency, with the phonon energy held fixed, changes the mobility by only about +0.1%.
- **Born approximation.** Partial waves for an attractive screened ion give 0.73 of the Born momentum-transfer cross-section at 10 meV and 0.97 at 100 meV. The mobility rises by 3.9%.
- **Neutral donors.** For a donor depth of 20 meV there are 0.20 neutral donors per ionized one. Scattering at the $s$-wave unitarity limit would lower the mobility by 5.6%; higher partial waves are left out.

Electron–electron collisions need a bound. With $\mathcal C=\nu-K$ and a trial function $\psi=\varphi+\delta$, the equation $\mathcal C\varphi=1$ gives

$$2\langle1,\psi\rangle-\langle\psi,\mathcal C\psi\rangle=\mu-\langle\delta,\mathcal C\delta\rangle\le\mu.$$

The best constant trial function yields $\langle1,1\rangle^2/\langle1,\mathcal C1\rangle$, which is 53.5% below $\mu$, or about 730 cm²/Vs. Momentum-conserving electron–electron collisions add a nonnegative operator that vanishes on constant $\varphi$, a rigidly displaced distribution. They can lower the maximum, but not below this value. The true shift within the model lies between zero and −53.5%, and its size at this density is not determined here. This range is wider than the 16.3% first-iterate error. Converging the iteration removes a numerical error and leaves the physical ones. The remaining figures are in the numerical output.

## Table of computed values

```
Rough GaN inputs: mass 0.20 m_e, eps_s 8.9, eps_inf 5.35
Phonon energy 92.0 meV; T 300 K; n = N_ion = 1e17 cm^-3
kT 25.85 meV; phonon number 0.02931
Fermi level from band edge -80.02 meV
Screening length 11.36 nm
Grid: 12 rungs x 60 nodes
Rung 0: E 40.75 meV, polar out 3.144, ion 2.468 /ps
  first phi 178.19 fs, converged phi 199.84 fs
Rung 1: E 132.75 meV, polar out 62.896, ion 0.551 /ps
  first phi 15.76 fs, converged phi 56.58 fs
Mean polar scattering cosine, rung 0 to 1: 0.3785
In-coefficients: K01 2.1477, K10 12.5992 /ps
Iterate 1: mobility 1312.852 cm2/Vs, error -16.2956 %
Iterate 2: mobility 1397.928 cm2/Vs, error -10.8714 %
Iterate 3: mobility 1535.783 cm2/Vs, error -2.0820 %
Iterate 4: mobility 1545.151 cm2/Vs, error -1.4848 %
Iterate 5: mobility 1563.777 cm2/Vs, error -0.2972 %
Iterate 6: mobility 1564.994 cm2/Vs, error -0.2196 %
Iterate 7: mobility 1567.730 cm2/Vs, error -0.0452 %
Iterate 8: mobility 1567.904 cm2/Vs, error -0.0341 %
Converged mobility 1568.439 cm2/Vs = 0.15684 m2/Vs
Iterations for relative error below 1e-02: 5
Iterations for relative error below 1e-03: 7
Iterations for relative error below 1e-06: 15
Spectral radius: 0.4381 (12 rungs), 0.4381 (40 rungs)
Mobility change, 12 to 40 rungs: 1.8e-14 (relative)
Full collision balance, worst relative error 2.7e-13
Jump-chain mobility 1565.7 +/- 9.1 cm2/Vs (1 std. error)
Weak-potential phase-shift/Born ratio at 50 meV: 0.99988
n=1e15 cm^-3, 300 K: first 2231.9, converged 2814.6 cm2/Vs, error -20.70 %
n=1e16 cm^-3, 300 K: first 1991.4, converged 2484.3 cm2/Vs, error -19.84 %
n=1e18 cm^-3, 300 K: first 589.1, converged 664.2 cm2/Vs, error -11.31 %
n=1e17 cm^-3, 200 K: first 2887.7, converged 3042.3 cm2/Vs, error -5.08 %
n=1e17 cm^-3, 500 K: first 323.0, converged 471.7 cm2/Vs, error -31.52 %
n=1e17, no ions, 300 K: first 2259.0, converged 2860.7 cm2/Vs, error -21.03 %
Neglected effects, change of converged mobility:
  acoustic + piezo (8.3 eV, 300 GPa, K2=0.02): -29.8 %
  first-iterate error with these included: -12.90 %
  nonparabolicity: alpha 0.188 /eV, current-weighted E 60.3 meV, mass 0.2045: -2.6 %
  static polar screening: 1.5 %; plasmon 8.80 meV
  phase-shift/Born at 10,25,50,100,200 meV: 0.733, 0.864, 0.932, 0.972, 0.991
  beyond-Born ion scattering: 3.9 %
  fast electron-electron limit: -53.5 %
  compensation, N_ion = 1.5 n: -16.9 %
  neutral/ionized donors 0.196 (depth 20 meV), s-wave limit: -5.6 %
```
